# Does the instantaneous Coulomb potential send signals faster than light?: test program

```python
"""
Result under test: in the Coulomb gauge the field of a dipole switched on at
t = 0 is E = E_L + E_T. E_L is the instantaneous Coulomb field, E_T the mean
transverse field summed over quantized modes. E_T contains -E_L, so that
E = B = 0 for r > c t, and E depends only on the dipole at time t - r/c.

Symbols: r distance, theta angle from the dipole axis, d(t) = d0*s(t) dipole,
T switch-on time, k wavenumber, A vector potential.
Inside the program lengths are in r, times in r/c, electric fields and c*B in
d0/(4 pi eps0 r^3), and A in that field unit times r/c.
"""
import numpy as np
import sympy as sp
from scipy.constants import c, epsilon_0, pi
from scipy.integrate import quad, solve_ivp
from scipy.special import spherical_jn

# ---------- model parameters ----------
d0 = 1e-29
distance = 300e-9
theta = np.radians(60.0)
switch_time = 0.4e-15
times_fs = [0.2, 0.8, 1.1, 2.0]
delay = distance / c
T = switch_time / delay
field_unit = d0 / (4 * pi * epsilon_0 * distance**3)
cos_th, sin_th = np.cos(theta), np.sin(theta)
blur = 0.01   # standard deviation of Gaussian source in units of r, where used


# ---------- smooth switch-on and its derivatives ----------
def ramp(t):
    u = np.clip(t / T, 0, 1)
    return u**4 * (35 - 84*u + 70*u**2 - 20*u**3)


def ramp_dot(t):
    u = np.clip(t / T, 0, 1)
    return 140 * u**3 * (1 - u)**3 / T


def ramp_ddot(t):
    u = np.clip(t / T, 0, 1)
    return 420 * u**2 * (1 - u)**2 * (1 - 2*u) / T**2


for t in (0.1 * T, 0.37 * T, 0.8 * T):
    h = 1e-5
    assert abs((ramp(t+h) - ramp(t-h)) / (2*h) - ramp_dot(t)) < 1e-6
    assert abs((ramp_dot(t+h) - ramp_dot(t-h)) / (2*h) - ramp_ddot(t)) < 1e-4

# ---------- polarization sum averaged over mode directions ----------
x = 3.7
mu, w_mu = np.polynomial.legendre.leggauss(40)
azimuth = 2 * pi * np.arange(40) / 40
M, P = np.meshgrid(mu, azimuth, indexing="ij")
Sn = np.sqrt(1 - M**2)
k_hat = np.array([Sn*np.cos(P), Sn*np.sin(P), M])
pol_1 = np.array([M*np.cos(P), M*np.sin(P), -Sn])
pol_2 = np.array([-np.sin(P), np.cos(P), 0*M])
n_hat = np.array([sin_th, 0, cos_th])
th_hat = np.array([cos_th, 0, -sin_th])
phase = np.cos(x * np.tensordot(n_hat, k_hat, axes=1))
summed = (pol_1 * pol_1[2] + pol_2 * pol_2[2]) * phase
average = (summed * w_mu[None, :, None]).sum(axis=(1, 2)) / (2 * 40)
j0x, j1x = spherical_jn(0, x), spherical_jn(1, x)
assert abs(average @ n_hat - cos_th * 2 * j1x / x) < 1e-12
assert abs(average @ th_hat + sin_th * (j0x - j1x / x)) < 1e-12

# ---------- wavenumber grid for the mode integrals ----------
# The integrands are even and band-limited in k, so an equal-step sum is
# accurate up to the cut-off of the grid.
dk = 0.1
k = dk * np.arange(1, 20001)
j0, j1 = spherical_jn(0, k), spherical_jn(1, k)
nodes, weights = np.polynomial.legendre.leggauss(300)


def driven_modes(t):
    """Time integrals of ramp_dot(t') times cos, sin of k(t-t')."""
    end = min(t, T)
    tp = end * (nodes + 1) / 2
    w = end / 2 * weights * ramp_dot(tp)
    angle = np.outer(k, t - tp)
    return np.cos(angle) @ w, np.sin(angle) @ w


def mode_sum(cos_part, sin_part, width):
    """Transverse E (radial, polar), radial A and azimuthal c*B."""
    g = 2 / pi * dk * np.exp(-(k * width)**2 / 2)
    e_rad = -cos_th * np.sum(g * k**2 * 2 * j1 / k * cos_part)
    e_pol = sin_th * np.sum(g * k**2 * (j0 - j1 / k) * cos_part)
    a_rad = cos_th * np.sum(g * 2 * j1 * sin_part)
    b_azi = sin_th * np.sum(g * k**2 * j1 * sin_part)
    return e_rad, e_pol, a_rad, b_azi


# ---------- scalar function W: equals min(r, ct) up to a prefactor ----------
for t in (0.3, 0.8, 1.4):
    integral = dk * (np.sum(np.sin(k) * np.sin(k*t) / k**2) + t / 2)
    assert abs(integral - pi / 2 * min(1, t)) < 1e-5

# ---------- derivative form of the total field against explicit form ------
X, Y, Z, tt, a = sp.symbols("X Y Z tt a", real=True)
R = sp.sqrt(X**2 + Y**2 + Z**2)
f = sp.exp(a * (tt - R))      # exponentials span all time dependences
point = {X: 0.7, Y: -0.4, Z: 1.1, tt: 0.6, a: -1.3}
for i, q in enumerate((X, Y, Z)):
    dz = 1 if i == 2 else 0
    derived = sp.diff(f / R, Z, q) - dz * sp.diff(f / R, tt, 2)
    nn = q * Z / R**2
    explicit = f * ((3*nn - dz) * (1/R**3 + a/R**2) + (nn - dz) * a**2/R)
    assert abs(float((derived - explicit).subs(point).evalf())) < 1e-11

# ---------- one quantized mode driven by the dipole current ----------
omega, g_mode, t_end, size = 7.0, 0.8, 0.9, 30
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
quadrature = lower + lower.T
number = np.diag(np.arange(size))


def schroedinger(t, psi):
    return -1j * ((omega*number - g_mode*ramp_dot(t)*quadrature) @ psi)


expected = 2 * g_mode * quad(
    lambda s: ramp_dot(s) * np.sin(omega * (t_end - s)), 0, T)[0]
mode_means = []
for photons in (0, 1):
    psi0 = np.zeros(size, complex)
    psi0[photons] = 1
    psi = solve_ivp(schroedinger, (0, t_end), psi0, method="DOP853",
                    rtol=1e-10, atol=1e-12, max_step=0.02).y[:, -1]
    mode_means.append((psi.conj() @ quadrature @ psi).real)
    assert abs(mode_means[-1] - expected) < 1e-6

# ---------- smooth switch-on: mode sum against closed fields ----------
coulomb_shape = np.array([2 * cos_th, sin_th])
rows = []
for t_fs in times_fs:
    t = t_fs * 1e-15 / delay
    width = blur if t < T else 0.0
    e_rad, e_pol, a_rad, b_azi = mode_sum(*driven_modes(t), width)
    transverse = np.array([e_rad, e_pol])
    coulomb = coulomb_shape * ramp(t)
    total = coulomb + transverse
    s0, s1, s2 = ramp(t - 1), ramp_dot(t - 1), ramp_ddot(t - 1)
    closed = np.array([2*cos_th*(s0 + s1), sin_th*(s0 + s1 + s2)])
    assert np.max(np.abs(total - closed)) < 2e-4   # grid cut-off in k
    assert abs(b_azi - sin_th * (s1 + s2)) < 2e-4
    if t < 1:
        area = quad(ramp, 0, min(t, T))[0] + max(t - T, 0)
        assert abs(a_rad - 2 * cos_th * area) < 1e-5
        assert np.min(np.abs(coulomb)) > 0.1   # cancellation is not trivial
    if t > 1 + T:
        assert abs(a_rad) < 1e-5
    rows.append((t_fs, coulomb, transverse, total, a_rad, b_azi))

# ---------- sudden dipole: ratio of transverse to Coulomb field ----------
sudden = []
for t in (0.0, 0.5, 0.9, 1.1, 1.5):
    e_rad, e_pol, a_rad, b_azi = mode_sum(np.cos(k*t), np.sin(k*t), blur)
    ratios = np.array([e_rad, e_pol]) / coulomb_shape
    target = -1.0 if t < 1 else 0.0
    assert np.max(np.abs(ratios - target)) < 1e-6
    assert abs(a_rad - (2 * cos_th * t if t < 1 else 0)) < 1e-6
    assert abs(b_azi) < 1e-6
    sudden.append((t, ratios))


# ---------- printed numbers ----------
def show(value, digits=3):
    return f"{round(float(value), digits) + 0.0:.{digits}f}"


print(f"dipole moment d0 = {d0:.1e} C m")
print(f"distance r = {distance*1e9:.0f} nm")
print(f"angle from dipole axis = {np.degrees(theta):.0f} degrees")
print(f"switch-on time T = {switch_time*1e15:.1f} fs")
print(f"light travel time r/c = {delay*1e15:.4f} fs")
print(f"field unit d0/(4 pi eps0 r^3) = {field_unit:.4f} V/m")
print("Smooth switch-on, fields in V/m (transverse from mode sum)")
for t_fs, coul, trans, tot, a_rad, b_azi in rows:
    print(f"t = {t_fs:.1f} fs")
    for name, i in (("radial", 0), ("polar", 1)):
        print(f"  {name}: Coulomb {show(coul[i]*field_unit)},"
              f" transverse {show(trans[i]*field_unit)},"
              f" total {show(tot[i]*field_unit)}")
    print(f"  radial A = {show(a_rad*field_unit*delay*1e15)} V fs/m,"
          f" c*B = {show(b_azi*field_unit)} V/m")
largest = max(np.max(np.abs(row[3])) for row in rows
              if row[0] * 1e-15 < delay) * field_unit
print(f"largest |total E| component in rows before arrival = {largest:.1e} V/m")
print(f"Gaussian source sigma, where used = {blur*distance*1e9:.1f} nm")
print("Sudden dipole: ratio E_T/E_L (no unit)")
for t, ratios in sudden:
    print(f"  ct/r = {t:.1f}: radial {show(ratios[0], 4)},"
          f" polar {show(ratios[1], 4)}")
print("Driven mode, mean of a + a^dagger (no unit)")
print(f"  mode frequency times r/c = {omega:.1f}, coupling = {g_mode:.1f}")
print(f"  from 0 photons {mode_means[0]:.6f}, from 1 {mode_means[1]:.6f}")
print(f"  from the Heisenberg equation {expected:.6f}")
print("finished without a failed check")
```

Running it gives:

```
dipole moment d0 = 1.0e-29 C m
distance r = 300 nm
angle from dipole axis = 60 degrees
switch-on time T = 0.4 fs
light travel time r/c = 1.0007 fs
field unit d0/(4 pi eps0 r^3) = 3.3287 V/m
Smooth switch-on, fields in V/m (transverse from mode sum)
t = 0.2 fs
  radial: Coulomb 1.664, transverse -1.664, total 0.000
  polar: Coulomb 1.441, transverse -1.441, total 0.000
  radial A = 0.091 V fs/m, c*B = 0.000 V/m
t = 0.8 fs
  radial: Coulomb 3.329, transverse -3.329, total 0.000
  polar: Coulomb 2.883, transverse -2.883, total 0.000
  radial A = 1.997 V fs/m, c*B = 0.000 V/m
t = 1.1 fs
  radial: Coulomb 3.329, transverse 4.480, total 7.808
  polar: Coulomb 2.883, transverse 136.764, total 139.647
  radial A = 2.761 V fs/m, c*B = 139.448 V/m
t = 2.0 fs
  radial: Coulomb 3.329, transverse 0.000, total 3.329
  polar: Coulomb 2.883, transverse 0.000, total 2.883
  radial A = 0.000 V fs/m, c*B = 0.000 V/m
largest |total E| component in rows before arrival = 1.3e-05 V/m
Gaussian source sigma, where used = 3.0 nm
Sudden dipole: ratio E_T/E_L (no unit)
  ct/r = 0.0: radial -1.0000, polar -1.0000
  ct/r = 0.5: radial -1.0000, polar -1.0000
  ct/r = 0.9: radial -1.0000, polar -1.0000
  ct/r = 1.1: radial 0.0000, polar 0.0000
  ct/r = 1.5: radial 0.0000, polar 0.0000
Driven mode, mean of a + a^dagger (no unit)
  mode frequency times r/c = 7.0, coupling = 0.8
  from 0 photons -1.408152, from 1 -1.408152
  from the Heisenberg equation -1.408152
finished without a failed check
```
